# Finite-Size Shift of the Dirac 1S Level by Interior–Exterior Matching: a numerical check

```python
# 1S finite-size shift in the Dirac equation, uniformly charged sphere of radius R.
# Units hbar=c=m=1. a=Z*alpha, gam=sqrt(1-a^2), radial functions G,F (kappa=-1):
#   G'=G/r+(E-V+1)F,  F'=-F/r-(E-V-1)G,  V=-a/r (r>R), V=-a(3-r^2/R^2)/(2R) (r<R).
# Result under test: dE=E-gam = C (2aR)^(2gam) [1+delta1 R+O(R^(2gam))],
#   C=2gam(1+gam)/Gamma(2gam+1)*(1-gam+a rho0)/(1+gam+a rho0),
#   delta1=-a+rho1/(rho0-cp)-(rho1+rho0 g1-f1)/(rho0-cm), cp,cm=(+-gam-1)/a,
# rho0+rho1 R = interior F/G at the surface; g1,f1 = first corrections of the
# exterior solution r^(-gam)[(1,cm)+r(g1,f1)]. Independent roads: direct ODE
# shooting, and 70-digit matching to the exact decaying Coulomb solution.
import numpy as np, mpmath as mp, sympy as sp
from scipy.integrate import solve_ivp, quad, dblquad
from scipy.optimize import brentq
from scipy.constants import alpha, hbar, m_e, c, e
mp.mp.dps = 70
mc2_eV = m_e*c**2/e
lam_fm = hbar/(m_e*c)*1e15

def coeffs(a, g):
    cp, cm = (g-1)/a, (-g-1)/a
    return cp, cm, ((1+g)*(2-g)*cm+a*(1-g))/(1-2*g), (1+g+2*g**2)/(1-2*g)

# symbolic residuals of the point solution and of the truncated irregular solution
t, r, x, s = sp.symbols('t r x s', positive=True)
aS, gS = 2*t/(1+t**2), (1-t**2)/(1+t**2)
cpS, cmS, g1S, f1S = coeffs(aS, gS)
def residuals(p, P, Q):
    return (p*P+r*sp.diff(P, r)-P-((1+gS)*r+aS)*Q, p*Q+r*sp.diff(Q, r)+Q+((gS-1)*r+aS)*P)
for res in residuals(gS, sp.exp(-aS*r), cpS*sp.exp(-aS*r)):
    assert sp.cancel(sp.expand(res*sp.exp(aS*r))) == 0
for res in residuals(-gS, 1+g1S*r, cmS+f1S*r):
    assert sp.cancel(res.subs(r, 0)) == 0 and sp.cancel(sp.diff(res, r).subs(r, 0)) == 0

def series(a, R, E, K=70):
    g, f = [mp.mpf(1)], []
    for k in range(K):
        if k > 0:
            g.append(((R*(1+E)+3*a/2)*f[k-1]-(a/2*f[k-2] if k > 1 else 0))/(2*k))
        f.append(-((3*a/2-R*(1-E))*g[k]-(a/2*g[k-1] if k > 0 else 0))/(2*k+3))
    return g, f

def theory(a):
    gam = mp.sqrt(1-a*a)
    g, f = series(a, 0, 0)
    n = len(g)
    Ig = mp.fsum(g[j]*g[k]/(2*j+2*k+3) for j in range(n) for k in range(n))
    If = mp.fsum(f[j]*f[k]/(2*j+2*k+5) for j in range(n) for k in range(n))
    G1, F1 = mp.fsum(g), mp.fsum(f)
    rho0, rho1 = F1/G1, ((1-gam)*Ig-(1+gam)*If)/G1**2
    cp, cm, g1, f1 = coeffs(a, gam)
    Gm = mp.gamma(2*gam+1)
    d2, d3 = rho1/(rho0-cp), -(rho1+rho0*g1-f1)/(rho0-cm)
    return dict(gam=gam, g=g, f=f, G1=G1, F1=F1, Ig=Ig, If=If, rho0=rho0, rho1=rho1, cp=cp,
                cm=cm, g1=g1, f1=f1, Gm=Gm, d2=d2, d3=d3, delta1=-a+d2+d3,
                N2=(1+gam)*(2*a)**(2*gam+1)/(2*Gm),
                C=2*gam*(1+gam)/Gm*(1-gam+a*rho0)/(1+gam+a*rho0),
                CPT=6*a*a/(2*gam*(2*gam+1)*(2*gam+3)*Gm))

def U(A, b, z):
    return (mp.gamma(1-b)*mp.rgamma(A-b+1)*mp.hyp1f1(A, b, z)
            + mp.gamma(b-1)*mp.rgamma(A)*z**(1-b)*mp.hyp1f1(A-b+1, 2-b, z))
assert abs(U(mp.mpf('0.3'), mp.mpf('2.6'), mp.mpf('0.7'))
           / mp.hyperu(mp.mpf('0.3'), mp.mpf('2.6'), mp.mpf('0.7'))-1) < 1e-50

def exact_shift(a, R):
    R = mp.mpf(R); gam = mp.sqrt(1-a*a); scale = a*a/10*(2*a*R)**(2*gam)
    def mismatch(tt):
        E = gam+tt*scale; lam = mp.sqrt(1-E*E); A = gam-a*E/lam; z = 2*lam*R
        Y, X = U(A, 2*gam+1, z), (a/lam-1)*U(A+1, 2*gam+1, z)
        g, f = series(a, R, E)
        return mp.sqrt(1-E)*(X-Y)*mp.fsum(g)-mp.sqrt(1+E)*(X+Y)*mp.fsum(f)
    t0, t1 = mp.mpf(1), mp.mpf('1.5'); m0 = mismatch(t0)
    for _ in range(40):
        m1 = mismatch(t1)
        t0, t1, m0 = t1, t1-m1*(t1-t0)/(m1-m0), m1
        if abs(t1-t0) < 1e-28:
            return t1*scale
    raise RuntimeError('no convergence')

def ratio(a, T, R):
    return exact_shift(a, R)/(T['C']*(2*a*mp.mpf(R))**(2*T['gam']))

opts = dict(method='DOP853', rtol=1e-13, atol=1e-22)
def interior_ode(a, R, E):
    def rhs(xx, y):
        u = a*(3-xx*xx)/2
        return [y[0]/xx+(u+R*(1+E))*y[1], -y[1]/xx-(u-R*(1-E))*y[0]]
    y = solve_ivp(rhs, (1e-4, 1), [1.0, -(1.5*a-R*(1-E))*1e-4/3], **opts).y[:, -1]
    return y[1]/y[0]
def exterior_ode(a, E, r0, r1, y0):
    def rhs(rr, y):
        return [y[0]/rr+(E+a/rr+1)*y[1], -y[1]/rr-(E+a/rr-1)*y[0]]
    return solve_ivp(rhs, (r0, r1), y0, **opts).y[:, -1]
def shoot(a, R):
    gam = np.sqrt(1-a*a); scale = a*a/10*(2*a*R)**(2*gam)
    def mismatch(dE):
        E = gam+dE
        yo = exterior_ode(a, E, R, 1/a, [1.0, interior_ode(a, R, E)])
        yi = exterior_ode(a, E, 30/a, 1/a, [1.0, -np.sqrt((1-E)/(1+E))])
        return yo[1]/yo[0]-yi[1]/yi[0]
    return brentq(mismatch, 0.3*scale, 4*scale, xtol=1e-15)

# worked example
Z, r_rms = 82, 5.5
a = Z*alpha; am = mp.mpf(a); T = theory(am)
F_ = {k: float(v) for k, v in T.items() if k not in ('g', 'f')}
gam = F_['gam']; R_fm = np.sqrt(5/3)*r_rms; R = R_fm/lam_fm
norm = quad(lambda q: F_['N2']*(1+F_['cp']**2)*q**(2*gam)*np.exp(-2*a*q), 0, 80, epsabs=1e-13)[0]
assert abs(norm-1) < 1e-9
assert abs(interior_ode(a, 0.0, gam)-F_['rho0']) < 1e-10
h = 1e-3   # central difference, truncation error of order h^2
assert abs((interior_ode(a, h, gam)-interior_ode(a, -h, gam))/(2*h)-F_['rho1']) < 1e-6
def pt_quad(Rr):
    return quad(lambda y: F_['N2']*(1+F_['cp']**2)*Rr**(2*gam)*y**(2*gam)*np.exp(-2*a*Rr*y)
                * a*(1/y-(3-y*y)/2), 0, 1, epsabs=0, epsrel=1e-11)[0]
assert abs(pt_quad(1e-8)/(F_['CPT']*(2*a*1e-8)**(2*gam))-1) < 1e-6
rows = []
for fac in (1, 0.1, 0.01, 0.02):
    dn, dx = shoot(a, R*fac), float(exact_shift(am, R*fac))
    assert abs(dn-dx) < 1e-10
    lo = F_['C']*(2*a*R*fac)**(2*gam)
    rows.append((fac, dn, dx, lo, lo*(1+F_['delta1']*R*fac)))
dE, dEx, LO, NLO = rows[0][1:]
assert abs(LO/dE-1) < 0.03 and abs(NLO/dE-1) < 3e-3 and abs(NLO-dE) < abs(LO-dE)/4
slope_num = np.log(rows[3][1]/rows[2][1])/np.log(2)
assert abs(slope_num-2*gam) < 5e-3
slope_ex = mp.log(exact_shift(am, '1e-7')/exact_shift(am, '1e-8'))/mp.log(10)
assert abs(slope_ex-2*T['gam']) < 1e-6
# Wronskian identity on the integrated solution
E = gam+dE
def rhs3(rr, y):
    G0 = rr**gam*np.exp(-a*rr)
    return [y[0]/rr+(E+a/rr+1)*y[1], -y[1]/rr-(E+a/rr-1)*y[0], -G0*(y[0]+F_['cp']*y[1])]
y = solve_ivp(rhs3, (30/a, R), [1.0, -np.sqrt((1-E)/(1+E)), 0.0], **opts).y[:, -1]
rho_R = interior_ode(a, R, E)
dE_id = R**gam*np.exp(-a*R)*y[0]*(rho_R-F_['cp'])/y[2]
assert abs(dE_id/dE-1) < 1e-6
# perturbation theory stays wrong as R -> 0
pt_ratio = float(exact_shift(am, '1e-8'))/pt_quad(1e-8)
assert abs(pt_ratio-F_['C']/F_['CPT']) < 1e-6 and pt_ratio < 0.9
# remainder exponent
rem = [abs(ratio(am, T, q)-1-T['delta1']*mp.mpf(q)) for q in ('1e-8', '1e-9')]
rem_exp = mp.log10(rem[0]/rem[1])
assert abs(rem_exp-2*T['gam']) < 0.01
zrows = []
for ZZ in (20, 50, 82, 100):
    aa = ZZ*mp.mpf(alpha); TT = theory(aa)
    d_ex = (ratio(aa, TT, '1e-12')-1)/mp.mpf('1e-12')
    assert abs(d_ex/TT['delta1']-1) < 1e-3
    zrows.append((ZZ, 2*TT['gam'], TT['C'], TT['C']/TT['CPT'], TT['delta1'], d_ex))
a125 = 125*mp.mpf(alpha); T125 = theory(a125)
dev = [abs(ratio(a125, T125, q)-1) for q in ('1e-14', '1e-15')]
exp125 = mp.log10(dev[0]/dev[1])
assert dev[0] < 1e-6 and abs(exp125-2*T125['gam']) < 0.02
# small-a limits from the Riccati equation, against the exact eigenvalue
w = (3-s**2)/2
r1x = sp.expand(-sp.integrate(s**2*w, (s, 0, x))/x**2)
r3 = -sp.integrate(sp.expand(s**2*w*r1x.subs(x, s)**2), (s, 0, 1))
r1 = r1x.subs(x, 1)
p1 = sp.integrate(sp.expand(x**2/2-2*(x*r1x)**2), (x, 0, 1))
num0 = r1+sp.Rational(1, 2)
f0 = float((r3+sp.Rational(1, 8))/num0-(r1-sp.Rational(1, 2))/2-sp.Rational(3, 4))+float(mp.digamma(3))
dlim = -1+p1/num0-(4*r1+4)/2
sa = mp.mpf('0.01'); Ts = theory(sa); Rs = mp.mpf('1e-10'); es = exact_shift(sa, Rs)
f0_ex = (es/(sa**2/10*(2*sa*Rs)**(2*Ts['gam']))-1)/sa**2
dl_ex = (es/(Ts['C']*(2*sa*Rs)**(2*Ts['gam']))-1)/(sa*Rs)
assert abs(f0_ex-f0) < 1e-3 and abs(dl_ex-float(dlim)) < 1e-3   # neglected terms ~a^2
zem = 2*dblquad(lambda q2, q1: 0.9*q1*q2*((q1+q2)**5-(q1-q2)**5), 0, 1, 0, lambda q1: q1)[0]
assert abs(-zem/3/0.4-float(dlim)) < 1e-8
a1 = mp.mpf(alpha); dev1 = (ratio(a1, theory(a1), '0.05')-1)/(a1*mp.mpf('0.05'))
assert abs(dev1-float(dlim)) < 0.02

print(f"1/alpha = {1/alpha:.6f}; mc^2 = {mc2_eV:.2f} eV; hbar/mc = {lam_fm:.4f} fm")
print(f"Z = {Z}; r_rms = {r_rms} fm (rough); R = {R_fm:.4f} fm; mR = {R:.7f}")
print(f"a = {a:.7f}; gamma = {gam:.7f}; 2gamma = {2*gam:.7f}")
print(f"point binding energy = {(1-gam)*mc2_eV:.1f} eV")
print(f"2amR = {2*a*R:.7f}; (2amR)^(2gamma) = {(2*a*R)**(2*gam):.6e}; (2amR)^2 = {(2*a*R)**2:.6e}")
print(f"Gamma(2gamma+1) = {F_['Gm']:.6f}; N^2 = {F_['N2']:.6f} (m=1)")
print("g_0..g_4 =", ", ".join(f"{float(v):.6f}" for v in T['g'][:5]))
print("f_0..f_4 =", ", ".join(f"{float(v):.6f}" for v in T['f'][:5]))
print(f"g(1) = {F_['G1']:.6f}; f(1) = {F_['F1']:.6f}; rho0 = {F_['rho0']:.6f}")
print(f"c+ = {F_['cp']:.6f}; c- = {F_['cm']:.6f}")
print(f"1-gamma+a rho0 = {1-gam+a*F_['rho0']:.6f}; 1+gamma+a rho0 = {1+gam+a*F_['rho0']:.6f}")
print(f"C = {F_['C']:.6f}; a^2/10 = {a*a/10:.6f}; C_PT = {F_['CPT']:.6f}; C/C_PT = {F_['C']/F_['CPT']:.5f}")
print(f"int g^2 = {F_['Ig']:.6f}; int f^2 = {F_['If']:.6f}; rho1 = {F_['rho1']:.6f}")
print(f"g1 = {F_['g1']:.5f}; f1 = {F_['f1']:.5f}")
print(f"delta1 = {-a:.5f} + {F_['d2']:.5f} + ({F_['d3']:.5f}) = {F_['delta1']:.5f}; delta1*mR = {F_['delta1']*R:.6f}")
print(f"nonrelativistic (2/5)a^4 R^2 = {0.4*a**4*R*R*mc2_eV:.4f} eV")
print(f"first-order PT (quadrature) = {pt_quad(R)*mc2_eV:.4f} eV")
print(f"leading law = {LO:.6e} mc^2 = {LO*mc2_eV:.4f} eV")
print(f"with delta1 = {NLO:.6e} mc^2 = {NLO*mc2_eV:.4f} eV")
print(f"shooting = {dE:.6e} mc^2 = {dE*mc2_eV:.4f} eV")
print(f"exact matching = {dEx*mc2_eV:.4f} eV; Wronskian identity = {dE_id*mc2_eV:.4f} eV")
print(f"rho at surface = {rho_R:.6f}")
print(f"relative error: leading {LO/dE-1:.5f}; with delta1 {NLO/dE-1:.5f}")
for fac, dn, dx, lo, nlo in rows:
    print(f"R x {fac}: shooting {dn*mc2_eV:.5e} eV; exact/leading {dx/lo:.6f}; exact/corrected {dx/nlo:.7f}")
print(f"slope dln(dE)/dlnR: shooting (0.01R,0.02R) {slope_num:.4f}; exact (mR 1e-8,1e-7) {float(slope_ex):.7f}")
print(f"exact/PT at mR=1e-8: {pt_ratio:.5f}; remainder exponent {float(rem_exp):.4f}")
for q in zrows:
    print("Z=%d: 2gamma %.5f; C %.6f; C/C_PT %.5f; delta1 %.5f; from exact %.5f" % ((q[0],)+tuple(map(float, q[1:]))))
print(f"Z=125: 2gamma {float(2*T125['gam']):.4f}; |exact/leading-1| at mR=1e-14 {float(dev[0]):.2e}; exponent {float(exp125):.4f}")
print(f"small a: rho0 = ({r1}) a + ({r3}) a^3; rho1 = ({p1}) a^2; delta1 = ({dlim}) a = {float(dlim):.5f} a")
print(f"f0 = {f0:.5f}; exact at a=0.01: f0 {float(f0_ex):.5f}; delta1/a {float(dl_ex):.5f}")
print(f"third Zemach moment = {zem:.6f} R^3; Friar ratio = {-zem/3/0.4:.5f}")
print(f"Z=1, mR=0.05 (mR/a = {0.05/alpha:.2f}): (exact/leading-1)/(a mR) = {float(dev1):.4f}")
print("all tests passed")
```

Printed output:

```
1/alpha = 137.035999; mc^2 = 510998.95 eV; hbar/mc = 386.1593 fm
Z = 82; r_rms = 5.5 fm (rough); R = 7.1005 fm; mR = 0.0183874
a = 0.5983829; gamma = 0.8012103; 2gamma = 1.6024205
point binding energy = 101581.3 eV
2amR = 0.0220054; (2amR)^(2gamma) = 2.208186e-03; (2amR)^2 = 4.842388e-04
Gamma(2gamma+1) = 1.432228; N^2 = 1.003541 (m=1)
g_0..g_4 = 1.000000, -0.134273, 0.041215, -0.005835, 0.000631
f_0..f_4 = -0.299191, 0.083942, -0.011024, 0.001952, -0.000210
g(1) = 0.901667; f(1) = -0.224513; rho0 = -0.248998
c+ = -0.332212; c- = -3.010130
1-gamma+a rho0 = 0.049794; 1+gamma+a rho0 = 1.652214
C = 0.060735; a^2/10 = 0.035806; C_PT = 0.078155; C/C_PT = 0.77711
int g^2 = 0.291806; int f^2 = 0.012008; rho1 = 0.044747
g1 = 10.59183; f1 = -5.12115
delta1 = -0.59838 + 0.53774 + (-0.91577) = -0.97641; delta1*mR = -0.017954
nonrelativistic (2/5)a^4 R^2 = 8.8601 eV
first-order PT (quadrature) = 87.4833 eV
leading law = 1.341136e-04 mc^2 = 68.5319 eV
with delta1 = 1.317057e-04 mc^2 = 67.3015 eV
shooting = 1.316731e-04 mc^2 = 67.2848 eV
exact matching = 67.2848 eV; Wronskian identity = 67.2848 eV
rho at surface = -0.248173
relative error: leading 0.01853; with delta1 0.00025
R x 1: shooting 6.72848e+01 eV; exact/leading 0.981803; exact/corrected 0.9997524
R x 0.1: shooting 1.70878e+00 eV; exact/leading 0.998192; exact/corrected 0.9999874
R x 0.01: shooting 4.27537e-02 eV; exact/leading 0.999820; exact/corrected 0.9999996
R x 0.02: shooting 1.29799e-01 eV; exact/leading 0.999640; exact/corrected 0.9999989
slope dln(dE)/dlnR: shooting (0.01R,0.02R) 1.6022; exact (mR 1e-8,1e-7) 1.6024205
exact/PT at mR=1e-8: 0.77711; remainder exponent 1.6019
Z=20: 2gamma 1.97858; C 0.002197; C/C_PT 0.98905; delta1 -0.18698; from exact -0.18698
Z=50: 2gamma 1.86212; C 0.016169; C/C_PT 0.92727; delta1 -0.49411; from exact -0.49411
Z=82: 2gamma 1.60242; C 0.060735; C/C_PT 0.77711; delta1 -0.97641; from exact -0.97641
Z=100: 2gamma 1.36746; C 0.117027; C/C_PT 0.62995; delta1 -1.63723; from exact -1.63721
Z=125: 2gamma 0.8196; |exact/leading-1| at mR=1e-14 8.35e-12; exponent 0.8192
small a: rho0 = (-2/5) a + (-736/17325) a^3; rho1 = (293/3150) a^2; delta1 = (-80/63) a = -1.26984 a
f0 = 1.44796; exact at a=0.01: f0 1.44808; delta1/a -1.26989
third Zemach moment = 1.523810 R^3; Friar ratio = -1.26984
Z=1, mR=0.05 (mR/a = 6.85): (exact/leading-1)/(a mR) = -1.2708
all tests passed
```
